**Two-angle averaging of the second-order quadrupolar shift**

Under fast rotation about an axis **n** at angle θ to the field, the central-transition shift is −A[f0 + f2(**n**)P2(cos θ) + f4(**n**)P4(cos θ)], where A sets the frequency scale and f0, f2, f4 are the parts of rank 0, 2 and 4. Double rotation (DOR) cancels both anisotropic parts with 54.74° and 30.56°; dynamic-angle spinning (DAS) does so with a family of angle pairs for time ratios k = t2/t1 from 4/5 to 5, including 37.38° and 79.19° at k = 1. The program diagonalizes the spin Hamiltonian and asserts that the second-order formula holds for spins 3/2, 5/2 and 7/2, with an error that falls as the inverse cube of the Larmor frequency for spin 5/2. It also asserts the Legendre scaling at arbitrary angles, the zeros of P2 and P4, and the DAS family against a numerical scan. For six DAS time ratios and three DOR pairs it asserts an orientational spread below 1 Hz. In the example (spin 5/2, Larmor frequency 100 MHz, coupling constant 2 MHz, asymmetry 0.5) the spread is 1809 Hz for the static sample, 602 Hz for one axis at 54.74°, 0.004 Hz for equal-time DAS and 0.001 Hz for DOR. The isotropic shift of −260 Hz (−2.6 ppm) remains. With DOR rotor phases locked at ratio 2 the spread is 167 Hz, while at ratio 5 it is 0.001 Hz.

## Check in Python

```python
"""Cancelling the second-order quadrupolar anisotropy of the central transition.

Result under test: under fast rotation about an axis n at angle theta to the
field, the shift is -A*[f0 + f2(n)*P2(cos theta) + f4(n)*P4(cos theta)].
Double rotation (DOR) multiplies the Legendre factors of its two angles;
dynamic-angle spinning (DAS) adds them with weights t1 and t2, k = t2/t1.
DOR needs a zero of P2 and a zero of P4.  DAS needs
  cos^2(theta1) = 1/3 + (2/3)*sqrt(k/5),
  cos^2(theta2) = 1/3 - 2/(3*sqrt(5k)),   4/5 <= k <= 5.

Symbols: H/h = -nu0 b.I + K I.v.I, K = C_Q/(2I(2I-1)), b = field direction in
the crystal, v = field-gradient tensor divided by its largest component,
A = 2 K^2 (I(I+1)-3/4)/nu0.  Shifts come from exact diagonalization, averaged
over explicit rotor phases.  Frequencies: MHz in the input, Hz in the shifts.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.special import eval_legendre

SPIN, NU0, CQ, ETA = 2.5, 100.0, 2.0, 0.5
V = np.array([-(1 - ETA) / 2, -(1 + ETA) / 2, 1.0])
T = np.sum(V**2)


def legendre(rank, degrees):
    return eval_legendre(rank, np.cos(np.radians(degrees)))


def coupling(spin):
    return CQ / (2 * spin * (2 * spin - 1))


def spin_matrices(spin):
    m = np.arange(spin, -spin - 1, -1)
    up = np.diag(np.sqrt(spin * (spin + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.array([(up + up.T) / 2, (up - up.T) / 2j, np.diag(m)])


def exact_shift(b, spin=SPIN, nu0=NU0):
    """Central-transition frequency minus nu0, in Hz, by diagonalization."""
    ops = spin_matrices(spin)
    quad = coupling(spin) * sum(V[i] * ops[i] @ ops[i] for i in range(3))
    energy = np.linalg.eigvalsh(-nu0 * np.tensordot(b, ops, axes=(-1, 0)) + quad)
    half = energy.shape[-1] // 2
    return 1e6 * (energy[..., half] - energy[..., half - 1] - nu0)


def amplitude(spin=SPIN, nu0=NU0):
    return 2e6 * coupling(spin)**2 * (spin * (spin + 1) - 0.75) / nu0


def rank_parts(n):
    s, q = n**2 @ V, n**2 @ V**2
    f2 = 6 / 7 * (q - T / 3)
    f4 = -9 / 8 * (s**2 - 4 / 7 * (q - T / 3) - 2 * T / 15)
    return T / 10, f2, f4


def rot_y(a):
    return np.array([[np.cos(a), 0, np.sin(a)], [0, 1, 0],
                     [-np.sin(a), 0, np.cos(a)]])


def rot_z(a):
    return np.array([[np.cos(a), -np.sin(a), 0],
                     [np.sin(a), np.cos(a), 0], [0, 0, 1]])


# Crystallites: rotor-to-crystal rotations; the third column is the rotor axis.
grid = np.radians(np.linspace(0, 90, 13))
frames = np.array([rot_z(al) @ rot_y(be) for be in grid for al in grid])
axes_n = frames[:, :, 2]
Z = np.array([0.0, 0.0, 1.0])
phases = 2 * np.pi * np.arange(9) / 9
all_pairs = [(p, q) for p in phases for q in phases]


def average(fields):
    b = np.einsum('cij,pj->cpi', frames, np.array(fields))
    return exact_shift(b).mean(axis=1)


def single(theta):
    tilt = rot_y(np.radians(theta)).T @ Z
    return average([rot_z(p).T @ tilt for p in phases])


def double(outer, inner, pairs=all_pairs):
    """Pairs hold (outer phase, inner phase relative to the outer rotor)."""
    tilt_out = rot_y(np.radians(outer)).T @ Z
    tilt_in = rot_y(np.radians(inner)).T
    return average([rot_z(q).T @ tilt_in @ rot_z(p).T @ tilt_out
                    for p, q in pairs])


def das(theta1, theta2, k):
    return (single(theta1) + k * single(theta2)) / (1 + k)


def das_angles(k):
    c2 = np.array([1 / 3 + 2 / 3 * np.sqrt(k / 5), 1 / 3 - 2 / (3 * np.sqrt(5 * k))])
    return np.degrees(np.arccos(np.sqrt(np.clip(c2, 0, 1))))


# Second-order shift against diagonalization, for three spins.
for spin in (1.5, 2.5, 3.5):
    error = exact_shift(axes_n, spin) + amplitude(spin) * sum(rank_parts(axes_n))
    assert np.max(np.abs(error)) < 1e-3 * amplitude(spin)
# The remainder must be of fourth order, falling as 1/nu0^3.
remainder = [np.max(np.abs(exact_shift(axes_n, SPIN, nu)
             + amplitude(SPIN, nu) * sum(rank_parts(axes_n))))
             for nu in (NU0, 2 * NU0)]
assert abs(remainder[0] / remainder[1] - 8) < 0.25

# Legendre scaling at arbitrary angles, one and two rotations.
f0, f2, f4 = rank_parts(axes_n)
A = amplitude()
for theta in (20.0, 65.0):
    law = -A * (f0 + f2 * legendre(2, theta) + f4 * legendre(4, theta))
    assert np.max(np.abs(single(theta) - law)) < 1.0
law = -A * (f0 + f2 * legendre(2, 40) * legendre(2, 25)
            + f4 * legendre(4, 40) * legendre(4, 25))
assert np.max(np.abs(double(40, 25) - law)) < 1.0

# Zeros of P2 and P4 found numerically against the closed forms.
magic = brentq(lambda x: legendre(2, x), 40, 70)
p4_low = brentq(lambda x: legendre(4, x), 20, 45)
p4_high = brentq(lambda x: legendre(4, x), 60, 85)
closed = np.degrees(np.arccos(np.sqrt([1 / 3, (15 + 2 * 30**0.5) / 35,
                                       (15 - 2 * 30**0.5) / 35])))
assert np.allclose([magic, p4_low, p4_high], closed, atol=1e-8)
assert abs(legendre(4, magic) + 7 / 18) < 1e-10

# DAS family: scan theta1, solve for theta2, read off the time ratio.
ratios = []
for t1 in np.arange(0, 54.7, 0.05):
    def mismatch(t2):
        return (legendre(2, t1) * legendre(4, t2)
                - legendre(2, t2) * legendre(4, t1))
    if mismatch(90.0) > 0:
        t2 = brentq(mismatch, magic, 90.0)
        k = -legendre(2, t1) / legendre(2, t2)
        assert np.allclose(das_angles(k), [t1, t2], atol=1e-3)
        ratios.append(k)
# The lower end is only reached to within the 0.05 degree scan step.
assert abs(min(ratios) - 0.8) < 0.01 and abs(max(ratios) - 5) < 1e-6

# Narrowing in the full Hamiltonian; 1 Hz leaves room for fourth order.
iso = -A * T / 10
family = (0.8, 1.0, 1.5, 2.0, 3.0, 5.0)
for k in family:
    line = das(*das_angles(k), k)
    assert np.ptp(line) < 1.0 and np.max(np.abs(line - iso)) < 1.0
for pair in ((magic, p4_low), (magic, p4_high), (p4_low, magic)):
    line = double(*pair)
    assert np.ptp(line) < 1.0 and np.max(np.abs(line - iso)) < 1.0
static, mas = exact_shift(axes_n), single(magic)
assert np.ptp(mas) > 50

# Locked rotor phases: ratio 2 leaves anisotropy, ratio 5 does not.
turn = 2 * np.pi * np.arange(64) / 64
locked = {r: np.ptp(double(magic, p4_low, [(p, r * p) for p in turn]))
          for r in (2, 5)}
assert locked[2] > 2.0 and locked[5] < 1.0

a1, a2 = das_angles(1.0)
print(f"Spin I = {SPIN}, eta = {ETA}")
print(f"Larmor frequency nu0 = {NU0:.0f} MHz, C_Q = {CQ:.0f} MHz")
print(f"K = {coupling(SPIN):.3f} MHz, A = {A:.1f} Hz, T = {T:.4f}")
print(f"Isotropic second-order shift = {iso:.1f} Hz = {iso / NU0:.2f} ppm")
print(f"Largest static error of second order = {remainder[0]:.4f} Hz")
print(f"  same at doubled nu0 = {remainder[1]:.5f} Hz")
print(f"Zero of P2: {magic:.4f} deg, P4 there = {legendre(4, magic):.4f}")
print(f"Zero of P4: {p4_low:.4f} deg, P2 there = {legendre(2, p4_low):.4f}")
print(f"Zero of P4: {p4_high:.4f} deg, P2 there = {legendre(2, p4_high):.4f}")
for k in family:
    x, y = das_angles(k)
    print(f"DAS k = t2/t1 = {k:.1f}: theta1 = {x:.4f}, theta2 = {y:.4f} deg")
print(f"Range of k found by scan: {min(ratios):.3f} to {max(ratios):.3f}")
for name, ang in (("theta1", a1), ("theta2", a2)):
    print(f"k = 1, {name}: P2 = {legendre(2, ang):.4f}, P4 = {legendre(4, ang):.4f}")
first, second = single(a1), single(a2)
for name, i in (("z", 0), ("x", 12 * 13)):
    print(f"Rotor axis along crystal {name}: f2 = {f2[i]:.4f}, f4 = {f4[i]:.4f}")
    print(f"  shift at theta1 = {first[i]:.1f} Hz, at theta2 = {second[i]:.1f} Hz,"
          f" mean = {(first[i] + second[i]) / 2:.1f} Hz")
print(f"Number of crystallites = {len(frames)}, grid step = 7.5 deg"
      if np.isclose(np.degrees(grid[1]), 7.5) else "grid changed")
print(f"Spread, static = {np.ptp(static):.1f} Hz")
print(f"Spread, single rotation at zero of P2 = {np.ptp(mas):.1f} Hz")
print(f"Spread, single rotation at {p4_low:.2f} deg = {np.ptp(single(p4_low)):.1f} Hz")
print(f"Spread, DAS k = 1 = {np.ptp(das(a1, a2, 1)):.3f} Hz")
print(f"Spread, DAS k = 5 = {np.ptp(das(*das_angles(5.0), 5)):.3f} Hz")
print(f"Spread, DOR = {np.ptp(double(magic, p4_low)):.3f} Hz")
print(f"Spread, DAS k = 1, both angles +0.5 deg = "
      f"{np.ptp(das(a1 + 0.5, a2 + 0.5, 1)):.1f} Hz")
print(f"Spread, DOR, outer angle +0.5 deg = "
      f"{np.ptp(double(magic + 0.5, p4_low)):.1f} Hz")
for r in (2, 5):
    print(f"Spread, DOR, inner phase = {r} x outer phase: {locked[r]:.3f} Hz")
print("OK")
```

It prints:

```
Spin I = 2.5, eta = 0.5
Larmor frequency nu0 = 100 MHz, C_Q = 2 MHz
K = 0.100 MHz, A = 1600.0 Hz, T = 1.6250
Isotropic second-order shift = -260.0 Hz = -2.60 ppm
Largest static error of second order = 0.0100 Hz
  same at doubled nu0 = 0.00125 Hz
Zero of P2: 54.7356 deg, P4 there = -0.3889
Zero of P4: 30.5556 deg, P2 there = 0.6123
Zero of P4: 70.1243 deg, P2 there = -0.3266
DAS k = t2/t1 = 0.8: theta1 = 39.2315, theta2 = 90.0000 deg
DAS k = t2/t1 = 1.0: theta1 = 37.3774, theta2 = 79.1877 deg
DAS k = t2/t1 = 1.5: theta1 = 33.3058, theta2 = 72.5523 deg
DAS k = t2/t1 = 2.0: theta1 = 29.6701, theta2 = 69.5114 deg
DAS k = t2/t1 = 3.0: theta1 = 22.8081, theta2 = 66.3281 deg
DAS k = t2/t1 = 5.0: theta1 = 0.0000, theta2 = 63.4349 deg
Range of k found by scan: 0.803 to 5.000
k = 1, theta1: P2 = 0.4472, P4 = -0.2485
k = 1, theta2: P2 = -0.4472, P4 = 0.2485
Rotor axis along crystal z: f2 = 0.3929, f4 = -0.5866
  shift at theta1 = -774.3 Hz, at theta2 = 254.3 Hz, mean = -260.0 Hz
Rotor axis along crystal x: f2 = -0.4107, f4 = -0.1346
  shift at theta1 = -19.6 Hz, at theta2 = -500.4 Hz, mean = -260.0 Hz
Number of crystallites = 169, grid step = 7.5 deg
Spread, static = 1809.4 Hz
Spread, single rotation at zero of P2 = 601.6 Hz
Spread, single rotation at 30.56 deg = 787.3 Hz
Spread, DAS k = 1 = 0.004 Hz
Spread, DAS k = 5 = 0.008 Hz
Spread, DOR = 0.001 Hz
Spread, DAS k = 1, both angles +0.5 deg = 10.6 Hz
Spread, DOR, outer angle +0.5 deg = 9.7 Hz
Spread, DOR, inner phase = 2 x outer phase: 166.690 Hz
Spread, DOR, inner phase = 5 x outer phase: 0.001 Hz
OK
```
